# Strong-collision activation with six classical oscillators: Hinshelwood's leading-order factor

## Question

I am estimating whether a precursor molecule can decompose while it bounces between the hot walls of a trench during atomic layer deposition. I treat every wall visit as a strong collision: the molecule leaves with a vibrational energy drawn afresh from the Boltzmann distribution at the wall temperature.

My exercise sheet sets the threshold energy at $E_0=20\,k_BT$. It asks me to show that, for six classical oscillators, Hinshelwood's leading-order activation rate exceeds the single-oscillator result by about 27,000.

I don't see where such a factor can come from. The threshold, the temperature and the collision rate are the same in both cases, so I expected $e^{-20}$ in both. I also don't know the six vibrational frequencies, and the sheet doesn't give them. How is the factor derived, how good is "leading order" here, and may I use the result as a decomposition rate?

## Answer

Your $e^{-20}$ is the chance that *one* oscillator holds at least $E_0$. With six oscillators the condition is on their *total* energy, which can reach $E_0$ in many more ways. The frequencies cancel as long as the oscillators are classical.

### What is being compared

Take $s$ independent harmonic oscillators with energy

$$E=\sum_{i=1}^{s}\left(\frac{p_i^2}{2m_i}+\frac{m_i\omega_i^2q_i^2}{2}\right),$$

measured from the potential minimum. The molecule is called activated if $E\ge E_0$. Let $Z$ be the number of strong collisions per molecule and second, and let $x=E_0/k_BT$. Since each collision redraws $E$ whatever it was before, activated molecules are produced at the rate

$$R_s=Z\,P_s(x),\qquad P_s(x)=\text{probability that }E\ge E_0 .$$

This also counts collisions of molecules that were already activated. They are a fraction $P_s$ of all molecules, which is below $10^{-4}$ here. In the comparison $Z$, $E_0$ and $T$ are held fixed, and $s$ alone changes.

### One oscillator

The curve of constant energy $E$ in the $(q,p)$ plane is an ellipse with semi-axes $\sqrt{2E/(m\omega^2)}$ and $\sqrt{2mE}$. Its area is

$$\pi\sqrt{\frac{2E}{m\omega^2}}\sqrt{2mE}=\frac{2\pi E}{\omega}.$$

The area is proportional to $E$, so equal energy intervals contain equal phase-space areas. The Boltzmann weight is then the only energy dependence left. In the variable $y=E/k_BT$ the normalized density is

$$f_1(y)=e^{-y},\qquad P_1(x)=\int_x^\infty e^{-y}\,dy=e^{-x}.$$

The constant $2\pi/\omega$ has dropped out in the normalization. This is why you do not need the frequencies.

### Several oscillators

Add one oscillator to a set of $s-1$. If the set holds $u$, the new one must hold $y-u$, so

$$f_s(y)=\int_0^y f_{s-1}(u)\,e^{-(y-u)}\,du .$$

Suppose that $f_{s-1}(u)=u^{s-2}e^{-u}/(s-2)!$, which is true for $s-1=1$. The exponentials combine to $e^{-y}$, which leaves the integral:

$$f_s(y)=\frac{e^{-y}}{(s-2)!}\int_0^y u^{s-2}\,du=\frac{y^{s-1}e^{-y}}{(s-1)!}.$$

By induction this holds for every $s\ge1$. The factor $y^{s-1}/(s-1)!$ measures the ways of sharing the energy $y$ among $s$ oscillators. It is the source of the large number you are asked for.

### The probability above the threshold

Integrate the tail by parts, differentiating the power and integrating the exponential:

$$P_s(x)=\left[-\frac{y^{s-1}e^{-y}}{(s-1)!}\right]_x^\infty+\int_x^\infty\frac{y^{s-2}e^{-y}}{(s-2)!}\,dy
=\frac{x^{s-1}e^{-x}}{(s-1)!}+P_{s-1}(x).$$

The upper limit gives zero, and the lower limit enters with a plus sign. Repeating the step down to $P_1=e^{-x}$ gives

$$P_s(x)=e^{-x}\sum_{j=0}^{s-1}\frac{x^j}{j!}.$$

When $x\gg s-1$ the term with the highest power dominates. Keeping it alone is Hinshelwood's leading-order form:

$$R_s\simeq Z\,\frac{x^{s-1}}{(s-1)!}\,e^{-x}.$$

Divide by $R_1=Z e^{-x}$. Both $Z$ and the exponential cancel, and for $s=6$, $x=20$

$$\frac{R_6}{R_1}\simeq\frac{20^5}{5!}=\frac{3\,200\,000}{120}=26\,667\approx 27\,000 .$$

That is the required result. The threshold has not been lowered; more states of the molecule lie above it.

### How good is the leading order?

The six terms of the sum are

$$1+20+200+1333.3+6666.7+26\,666.7=34\,888 .$$

The full classical ratio is therefore about 34,900, which is 1.31 times the leading-order value. The size of the correction can be seen in advance. Put $y=x+z$ in the tail integral:

$$P_s=\int_0^\infty\frac{(x+z)^{s-1}}{(s-1)!}e^{-x-z}\,dz
=\frac{x^{s-1}e^{-x}}{(s-1)!}\int_0^\infty\left(1+\frac zx\right)^{s-1}e^{-z}\,dz .$$

The bracket is at least 1, so the leading term is a lower bound on the classical result. Expanding the bracket and using $\int_0^\infty z^k e^{-z}dz=k!$ gives

$$\int_0^\infty\left(1+\frac zx\right)^{s-1}e^{-z}\,dz=1+\frac{s-1}{x}+\frac{(s-1)(s-2)}{x^2}+\dots$$

Here $(s-1)/x=5/20=0.25$, and the next term is $20/400=0.05$. These two account for most of the 31 %.

Two limits show the range of the formula. For $s=1$ the leading term is the whole sum and the ratio is 1. For $s=6$ and $x\to0$ every molecule is activated, so the true ratio tends to 1, while the leading term tends to 0. The approximation thus fails for low thresholds or high temperatures.

### Temperature dependence

With $E_0$ fixed, $dx/dT=-x/T$. The leading form has $\ln P_s=(s-1)\ln x-x+\text{const}$, hence

$$k_BT^2\frac{d\ln P_s}{dT}=-k_BT\,x\left(\frac{s-1}{x}-1\right)=E_0-(s-1)k_BT .$$

An Arrhenius plot of $P_6$ therefore has a slope energy about $5k_BT$ below the threshold. For the full sum, $dP_s/dx=-f_s(x)$ gives

$$k_BT^2\frac{d\ln P_s}{dT}=k_BT\,\frac{x f_s(x)}{P_s(x)} .$$

At 500 K, where $k_BT=0.0431$ eV and $E_0=20k_BT=0.862$ eV $=1.381\times10^{-19}$ J, the two expressions give 0.646 eV and 0.659 eV. A single oscillator gives $E_0$ itself.

The factor of 27,000 thus belongs to one temperature. If the same $E_0$ is kept and the wall is heated to 550 K, $x$ falls to 18.18. The leading ratio becomes about 16,600 and the full one 22,300. Both activation probabilities rise on heating, but the one for a single oscillator rises by the larger factor, 6.2 against 3.9.

### Numbers for a trench

Take two parallel walls a distance $w=10\ \mu$m apart at 500 K, and a model molecule of mass $m=100$ u. Assume that the walls are saturated, so that the molecule leaves again after each visit. Let $v$ be the velocity component normal to the walls. Molecules leaving a wall have the flux-weighted distribution $(mv/k_BT)\,e^{-mv^2/2k_BT}$. The factor $v$ cancels in the mean flight time:

$$\bar t=\int_0^\infty\frac wv\,\frac{mv}{k_BT}e^{-mv^2/2k_BT}\,dv
=w\sqrt{\frac{\pi m}{2k_BT}}=\frac{2w}{\bar v},\qquad \bar v=\sqrt{\frac{8k_BT}{\pi m}} .$$

With $\bar v=325.4$ m/s this is $\bar t=61.5$ ns, so $Z=1/\bar t=1.627\times10^7\ \mathrm{s^{-1}}$. The activation rates per molecule are

- one oscillator: $1.627\times10^7\times2.061\times10^{-9}=0.0335\ \mathrm{s^{-1}}$;
- six, leading order: $1.627\times10^7\times5.496\times10^{-5}=894\ \mathrm{s^{-1}}$;
- six, full sum: $1.627\times10^7\times7.191\times10^{-5}=1170\ \mathrm{s^{-1}}$.

In 1000 wall visits the expected number of activations is $2.1\times10^{-6}$ for one oscillator and 0.072 for six with the full sum. The first estimate says that decomposition can be ignored. The second says that about seven activations occur per hundred molecules.

### Activation is not yet reaction

An activated molecule must react before the next wall visit redraws its energy. To estimate the loss, suppose that reaction needs $E_0$ in one chosen oscillator, and that energy moves freely among the oscillators during the flight.

At fixed total energy $E$, let the chosen oscillator hold $\epsilon$. The other $s-1$ share $E-\epsilon$, with a weight proportional to $(E-\epsilon)^{s-2}$. For $s\ge2$ the chance of finding $\epsilon\ge E_0$ is

$$\frac{\int_{E_0}^{E}(E-\epsilon)^{s-2}d\epsilon}{\int_0^E(E-\epsilon)^{s-2}d\epsilon}=\left(1-\frac{E_0}{E}\right)^{s-1},
\qquad k(E)=\nu\left(1-\frac{E_0}{E}\right)^{s-1},$$

where $\nu$ is an attempt rate. During a flight of duration $t$ the molecule reacts with probability $1-e^{-k(E)t}$. The fraction of activated molecules that react in flight is therefore

$$\phi=\frac{1}{P_6(x)}\int_x^\infty f_6(y)\,\big\langle1-e^{-k(yk_BT)\,t}\big\rangle\,dy ,$$

where the brackets average over $t=w/v$ with the distribution of $v$ given above. For $\nu=10^{13}\ \mathrm{s^{-1}}$, numerical integration by Simpson's rule gives $\phi=0.34$. The reaction rate is then $1170\times0.338=395\ \mathrm{s^{-1}}$, about a third of the activation rate. The loss arises near the threshold, where $k(E)$ vanishes as the fifth power of $E-E_0$ and a molecule may be deactivated before it reacts.

So 1170 s$^{-1}$ is an upper limit to the reaction rate in this classical model, in which the energy is redrawn once per visit and reaction happens only in flight. At this wall spacing it would be approached if $\nu$ were so high that $k(E)\,t\gg1$ for nearly all activated molecules. Moving the walls much further apart also makes $k(E)\,t$ large, but it lowers $Z$, and the activation rate falls with it.

There is a second bound. If the energy were redrawn continuously, the rate would be the thermal average of $k(E)$,

$$\nu\int_x^\infty\frac{y^5e^{-y}}{5!}\left(1-\frac xy\right)^5dy=\nu\int_x^\infty\frac{(y-x)^5e^{-y}}{5!}\,dy=\nu e^{-x}=2.06\times10^4\ \mathrm{s^{-1}} .$$

In narrow trenches this is the tighter limit. At $w=100$ nm the activation rate is $1.17\times10^5\ \mathrm{s^{-1}}$, but $\phi$ falls to 0.06 and the reaction rate is about $7.0\times10^3\ \mathrm{s^{-1}}$.

### Quantized vibrations

The classical assumption matters most for the ratio itself. Let all six oscillators have the same quantum $a\,k_BT$, and measure the threshold from the ground level, at $N=x/a$ quanta. There are $\binom{n+5}{5}$ ways to distribute $n$ quanta, and each oscillator has the normalization $1-e^{-a}$. One oscillator still gives $e^{-aN}=e^{-x}$, so the ratio is

$$\frac{P_6}{P_1}=(1-e^{-a})^6\sum_{n=N}^{\infty}\binom{n+5}{5}e^{-a(n-N)} .$$

Summing the series gives about 14,000 for a quantum of $0.5\,k_BT$ (21.5 meV at 500 K) and about 1,560 for $2\,k_BT$ (86 meV). Compared with the full classical 34,900, these are lower by factors of 2.5 and 22. The decrease depends on counting the threshold from the ground level. That is the apt choice when one oscillator must collect the energy, because the zero-point energy of the others cannot be passed to it. If the zero-point energy $3a\,k_BT$ were counted towards $E_0$, $P_6/e^{-20}$ would instead rise, to about 44,500 and 171,000. With the threshold measured from the ground level, the figure of 27,000 requires vibrational quanta well below $k_BT$, and the frequencies you could ignore in the classical case now matter.

Quantization also changes $\phi$. With $n$ quanta in total, the chosen oscillator holds at least $N$ in $\binom{n-N+5}{5}$ of the $\binom{n+5}{5}$ states, so $k_n=\nu\binom{n-N+5}{5}/\binom{n+5}{5}$, which does not vanish at the threshold. For the trench above, $\phi$ becomes about 0.75 for $a=0.5$ and 1.00 for $a=2$, and the reaction rates are about 350 and 52 s$^{-1}$. Using the classical $\phi=0.34$ with the quantized activation rates would give 159 and 18 s$^{-1}$, two to three times too low.

### How this compares with a real trench

The wall temperature of 500 K, the width of 10 µm and the pressure of 0.1 Torr used below are assumed round values, to be replaced by those of your own process. The threshold of 0.86 eV comes from your exercise and is not the decomposition barrier of any particular precursor. Six vibrations belong to a nonlinear molecule of four atoms ($3\times4-6$), and many precursors are larger. The rates above are therefore those of a model molecule.

The assumption of classical vibrations fails for real four-atom molecules at 500 K ($k_BT=348\ \mathrm{cm^{-1}}$), by an amount that depends on the frequencies. Counting states with literature frequencies, again from the ground level, gives a ratio to $e^{-20}$ of about 4,200 for PCl$_3$ (186–515 cm$^{-1}$) but only about 12 for NH$_3$ (950–3444 cm$^{-1}$). The number of oscillators matters too: at $x=20$ the classical $P_{12}$ is about 300 times $P_6$. That factor is for activation only. With twelve oscillators in the 10 µm trench $\phi$ drops to about 0.013, and the reaction rate is about 4500 s$^{-1}$, roughly eleven times the value for six. From nine oscillators on, the activation rate exceeds $\nu e^{-x}$, which is then the tighter bound even at this width. Three further effects leave the ratio of activation rates alone, but not necessarily the decomposition rate:

- **Gas collisions.** For a collision diameter $d=0.7$ nm, their rate $\sqrt2\,\pi d^2(p/k_BT)\bar v$ is $1.37\times10^6\ \mathrm{s^{-1}}$, or 8 % of the wall rate. If they are strong too, they raise both activation rates by 8 %. The formula is for collisions with molecules of the same mass; in nitrogen, at the same $d$, the figure is 13 %. It is proportional to the pressure, so at 1 Torr gas and wall collisions are about equally frequent.
- **Time on the wall.** With a binding energy of 0.4 eV and a desorption attempt rate of $10^{13}\ \mathrm{s^{-1}}$, a visit lasts $10^{-13}\,\mathrm{s}\times e^{0.4\,\mathrm{eV}/k_BT}=1.1$ ns. This is under 2 % of the flight time, so $Z$ hardly changes. The decomposition rate can change, however. If the adsorbed molecule exchanges energy with the wall within picoseconds, it reacts there at nearly $\nu e^{-x}=2.06\times10^4\ \mathrm{s^{-1}}$, which adds about 350 s$^{-1}$ to the rate in flight. With a binding energy of 0.5 eV the visit lasts 11 ns and this term grows to about 3100 s$^{-1}$. A surface pathway with a lower threshold is outside this model altogether.
- **Incomplete energy exchange.** If a fraction $\alpha$ of the visits redraws the energy and the rest leave it unchanged, $Z$ becomes $\alpha Z$. Both activation rates fall by the same factor, and their ratio stays the same. The reaction rate falls by less, because an activated molecule keeps its energy longer: for $\alpha=0.1$ it is about 57 s$^{-1}$, not 40.

For your exercise, quote 26,667 as the leading-order classical ratio. For a decomposition estimate, regard the full-sum activation rate and $\nu e^{-x}$ as upper bounds on the rate in flight, of which the smaller applies, then treat quantized vibrations and deactivation at the walls together, since the two corrections do not simply multiply, and check whether reaction during the time on the wall dominates.

Numbers in the example were calculated in double precision.
